# Open-circuit photovoltage of an ideal Schottky contact and its logarithmic growth

## Dimensions, composition and the form of the law

Let light drive a collected current density $J_{ph}$ through a metal-semiconductor contact whose dark emission is measured by a current density $J_0$. If the temperature $T$ and the elementary charge $q>0$ are the only other quantities that matter, the available voltage scale is $kT/q$ and the available pure number is $J_{ph}/J_0$. The open-circuit voltage must therefore have the form

$$V_{oc}=\frac{kT}{q}\,F\!\left(\frac{J_{ph}}{J_0}\right).$$

A composition argument fixes $F$. In a dilute electron gas, raising the Fermi level by $qV$ multiplies the emitted electron flux by a factor $g(qV/kT)$ that does not depend on the starting level. Two successive rises must give the same factor as one combined rise, so $g(a+b)=g(a)g(b)$. The continuous solution is an exponential, and the Boltzmann factor sets its exponent: $g(a)=e^a$. The opposite flux, from metal to semiconductor, stays at $J_0$. Zero net current then requires

$$J_0\left(e^{qV_{oc}/kT}-1\right)=J_{ph},$$

and hence

$$V_{oc}=\frac{kT}{q}\ln\left(1+\frac{J_{ph}}{J_0}\right).\tag{1}$$

The logarithm describes slowing growth, not a plateau. The limit set by loss of the barrier is treated separately below.

## Conventions and emission current

The semiconductor is uniformly doped n-type material with donor density $N$. The voltage $V$ is positive when the metal is positive relative to the bulk, which is forward bias. The barrier $\phi_B$ is an energy, measured from the metal Fermi level to the conduction-band edge at the interface. The ideal model assumes an isotropic electron mass $m$, full transmission above the barrier, none below it, and a barrier independent of voltage.

With two spin states per phase-space volume $h^3$, the equilibrium flux from the semiconductor gives

$$J_0=q\frac{2}{h^3}\int_{p_x>0}\frac{p_x}{m}
\exp\left[-\frac{\phi_B+p^2/2m}{kT}\right]d^3p .$$

Boltzmann occupation is valid because $\phi_B\gg kT$. The normal integral is

$$\int_0^\infty\frac{p_x}{m}e^{-p_x^2/2mkT}dp_x=kT,$$

and the two transverse integrals each give $\sqrt{2\pi mkT}$. Their product is $2\pi mkT$, so

$$J_0=A^*T^2e^{-\phi_B/kT},\qquad
A^*=\frac{4\pi qmk^2}{h^3}.\tag{2}$$

Forward bias lowers the barrier seen from the bulk Fermi level to $\phi_B-qV$. The flux into the metal becomes $J_0e^{qV/kT}$. The barrier seen from the metal is unchanged, so the dark forward current is $J_0(e^{qV/kT}-1)$.

The same flux can be counted from the bulk. Let $\xi=E_c-E_F$ in the neutral semiconductor. For a non-degenerate gas,

$$N=N_ce^{-\xi/kT},\qquad
N_c=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.$$

The equilibrium band bending is $qV_{bi}=\phi_B-\xi$, or

$$qV_{bi}=\phi_B-kT\ln\frac{N_c}{N}.$$

Under bias an electron needs normal kinetic energy $U=q(V_{bi}-V)$ to reach the metal. The one-dimensional Maxwell distribution gives

$$qN\int_{\sqrt{2U/m}}^\infty v\sqrt{\frac{m}{2\pi kT}}\,e^{-mv^2/2kT}dv
=qN\sqrt{\frac{kT}{2\pi m}}\,e^{-U/kT}.$$

Since the mean speed is $\bar v=\sqrt{8kT/\pi m}$, the prefactor is

$$J_R=\frac{qN\bar v}{4}.$$

The two counts agree because $qN_c\bar v/4=A^*T^2$, which follows on inserting $N_c$ and $\bar v$. At $V=0$ this yields $J_0=J_Re^{-qV_{bi}/kT}$.

## The photocurrent at the operating voltage

Photogenerated holes are swept into the metal and charge it positively. Their current opposes the dark forward current. To calculate it, let $F_\gamma$ be the photon flux that enters the semiconductor and $\alpha$ the absorption coefficient. Each absorbed photon makes one pair. Holes made inside the depletion layer are assumed to be collected, and photoelectrons are assumed not to enter the metal. The second assumption is not exact. At 633 nm in GaAs the electrons start with roughly 0.4 to 0.5 eV of excess energy, more than the band bending left at open circuit in the example below. A few percent of them may escape into the metal, which would lower the voltage by up to a millivolt or two.

In the depletion approximation the field vanishes at $x=W$. With $\varepsilon_s$ the permittivity, its magnitude is $qN(W-x)/\varepsilon_s$. Integration from the metal to $W$ gives

$$V_{bi}-V=\frac{qNW^2}{2\varepsilon_s},\qquad
W=\sqrt{\frac{2\varepsilon_s(V_{bi}-V)}{qN}}.$$

Beyond $W$, the excess hole density $p$ obeys

$$Dp''-\frac p\tau+\alpha F_\gamma e^{-\alpha x}=0,
\qquad p(W)=0,\quad p(\infty)=0.$$

Here $D$ is the diffusion coefficient, $\tau$ the lifetime and $L=\sqrt{D\tau}$. Substituting $Ce^{-\alpha x}$ gives

$$C=\frac{\alpha F_\gamma\tau}{1-\alpha^2L^2}.$$

Adding the decaying homogeneous solution to satisfy the edge condition,

$$p=C\left[e^{-\alpha x}-e^{-\alpha W}e^{-(x-W)/L}\right].$$

The hole flux towards the metal is therefore

$$Dp'(W)=DCe^{-\alpha W}\frac{1-\alpha L}{L}
=F_\gamma e^{-\alpha W}\frac{\alpha L}{1+\alpha L}.$$

The case $\alpha L=1$ follows by continuity. Generation inside the depletion layer contributes $F_\gamma(1-e^{-\alpha W})$. The sum is

$$J_{ph}=qF_\gamma\left[1-\frac{e^{-\alpha W}}{1+\alpha L}\right].\tag{3}$$

Separate addition of this current and the dark current relies on low injection, for which the hole equation is linear.

Since $W$ depends on $V$, equation (1) is implicit. A suitable residual is

$$R(V)=V-\frac{kT}{q}\ln\left[1+\frac{J_{ph}(V)}{J_0}\right].$$

As $V$ rises, $W$ and $J_{ph}$ fall, so $R$ increases and has at most one root. It is negative at $V=0$ under illumination. A bracket ending just below $V_{bi}$ is suitable if $R$ is positive there. For weak light the function $\ln(1+x)$ should be evaluated in a form that keeps small $x$. At temperatures where $J_0$ underflows, use $\ln J_0=\ln(A^*T^2)-\phi_B/kT$ and the strong-light form of (1).

## Weak light, strong light and flat band

With the collected photocurrent as the independent variable, let $x=J_{ph}/J_0$. Equation (1) gives

$$\frac{dV_{oc}}{d\ln J_{ph}}=\frac{kT}{q}\frac{x}{1+x}.$$

For $x\ll1$, $\ln(1+x)\simeq x$ and

$$V_{oc}\simeq\frac{kT}{qJ_0}J_{ph}.$$

The contact then acts as a resistance-area product $kT/(qJ_0)$. For $x\gg1$,

$$V_{oc}\simeq\frac{kT}{q}\ln\frac{J_{ph}}{J_0},$$

and each decade of collected current adds $(kT/q)\ln10$. At the crossover $J_{ph}=J_0$, the voltage is $(kT/q)\ln2$.

The distance from flat band follows by replacing the denominator $J_0$ with $J_Re^{-qV_{bi}/kT}$:

$$V_{oc}=V_{bi}-\frac{kT}{q}
\ln\frac{J_R}{J_{ph}+J_0}.\tag{4}$$

Formally, flat band is reached when $J_{ph}+J_0=J_R$. This is the random one-way current of the whole bulk electron population. The depletion description already loses accuracy when $V_{bi}-V_{oc}$ is only a few $kT/q$, and equation (1) has no meaning above $V_{bi}$, where the assumed barrier is gone. For the contact worked below, low injection fails in the same range: the excess hole density exceeds a tenth of the doping when about $4kT/q$ of bending remains. A measured plateau far below $V_{bi}$ therefore needs a cause outside this model.

## Worked contact at 300 K and 100 K

Take a gold-like contact on n-GaAs with $\phi_B=0.90$ eV, $m=0.067m_e$ and $N=10^{16}$ cm$^{-3}$. The optical inputs are $\alpha=4\times10^4$ cm$^{-1}$, $L=1$ µm and $F_\gamma=10^{17}$ cm$^{-2}$ s$^{-1}$ at 633 nm. The barrier and optical inputs are held fixed on cooling, to isolate the emission law.

At 300 K, $A^*=8.052$ A cm$^{-2}$ K$^{-2}$ and $J_0=5.505\times10^{-10}$ A/cm$^2$. The self-consistent width is 226.7 nm, so $\alpha W=0.907$. With $\alpha L=4$, the collected fraction is

$$1-\frac{e^{-0.907}}{5}=0.919.$$

The photocurrent is 14.73 mA/cm$^2$, and

$$V_{oc}=25.852\ \text{mV}\times\ln(1+2.675\times10^7)=0.442\ \text{V}.$$

At 100 K the collected current is similar, 14.11 mA/cm$^2$, but $J_0$ is $3.53\times10^{-41}$ A/cm$^2$. The result is $V_{oc}=0.766$ V. The large rise comes from the suppression of return emission, not from better collection: the collected fraction falls to 0.880 because the depletion layer is narrower. The third digit of these fractions belongs to the abrupt-edge model. With a smooth band edge and hole drift and diffusion they fall to about 0.911 and 0.875, which lowers $V_{oc}$ by less than 0.3 mV.

Equation (4) gives the remaining band bending directly:

$$25.852\ln\frac{1.665\times10^4}{0.014728}=360\ \text{mV}
\quad(300\ \text{K}),$$

$$8.617\ln\frac{9.613\times10^3}{0.014105}=116\ \text{mV}
\quad(100\ \text{K}).$$

Both contacts remain more than $13kT/q$ below flat band. The formal flat-band currents are thousands of amperes per square centimetre, far above the photocurrent.

The flux scan shows both regimes. At 300 K, a flux of $10^8$ cm$^{-2}$ s$^{-1}$ gives 0.70 mV, in the nearly linear range. Between $10^{13}$ and $10^{15}$ cm$^{-2}$ s$^{-1}$ the voltage rises by 118.8 mV, or 59.4 mV per decade of flux. This is slightly below the fixed-collection slope of 59.5 mV because $W$ shrinks as $V_{oc}$ rises. At 100 K the slope is near 20 mV per decade. Each decade therefore adds only about 3% of the total voltage. Plotted against flux on a linear scale, this can resemble saturation, but the logarithmic rise continues.

As a check on the Boltzmann step, the current balance was also solved with a momentum integral over the full Fermi function. For photocurrents of $10^{-8}$, $10^{-5}$ and $10^{-2}$ A/cm$^2$ at both temperatures, the voltage agreed with (1) to within 10 µV.

## Recovering the barrier

Solving the current balance for the barrier gives

$$\phi_B=kT\ln\left[
\frac{A^*T^2(e^{qV_{oc}/kT}-1)}{J_{ph}}\right].\tag{5}$$

In strong light this becomes

$$\phi_B\simeq qV_{oc}+kT\ln\frac{A^*T^2}{J_{ph}}.$$

For the 300 K example, the second term is $0.025852\ln(7.247\times10^5/0.014728)=0.458$ eV. Adding 0.442 eV recovers 0.900 eV. The current in this formula must be the collected current at open circuit, not the incident photon flux times $q$. A factor-two error in $A^*$ changes the inferred barrier by $kT\ln2$: 17.9 meV at 300 K and 6.0 meV at 100 K.

A temperature scan needs a different correction. At fixed $J_{ph}\gg J_0$ and fixed barrier,

$$\frac{dV_{oc}}{dT}=-\frac{k}{q}\ln\frac{A^*T^2}{J_{ph}}-\frac{2k}{q}.$$

The tangent at temperature $T$ consequently meets the zero-temperature axis at

$$V_{oc}-T\frac{dV_{oc}}{dT}=\frac{\phi_B+2kT}{q}.$$

This is 0.952 V for a tangent at 300 K and 0.917 V at 100 K. If $\phi_B=\phi_0-\beta T$, then $\phi_B-T\,d\phi_B/dT=\phi_0$, and the intercept becomes $(\phi_0+2kT)/q$. After $2kT/q$ is subtracted, it gives the barrier extrapolated linearly to zero temperature, not the barrier at the measurement temperature.

Photoemission has a reference problem. Suppose the bulk is grounded and the thin metal film floats. Light makes the film positive, lowering its electron energies by $qV_{oc}$ relative to ground. The interface conduction edge is still $\phi_B$ above the film's Fermi level, but it is only

$$\phi_{app}=\phi_B-qV_{oc}$$

above the grounded Fermi level. Using ground as the reference would give 0.458 eV at 300 K and 0.134 eV at 100 K for the same 0.90 eV barrier. Referring the interface levels to the film's own Fermi edge removes this error. This reading assumes that the photoemitted electron current is negligible beside $J_{ph}$; otherwise it must enter the current balance.

## Corrections to the ideal emission law

**Image force.** Near the metal, with surface field $\mathcal E$, the electron energy relative to the uncorrected barrier is $-q^2/(16\pi\varepsilon_sx)-q\mathcal Ex$. Setting its derivative to zero makes the two terms equal in size, at $x_m=\sqrt{q/(16\pi\varepsilon_s\mathcal E)}$. The barrier is lowered by

$$2q\mathcal Ex_m=q\sqrt{\frac{q\mathcal E}{4\pi\varepsilon_s}}.$$

Solving again with this lowering and the static relative permittivity 12.9 changes $V_{oc}$ by $-19.0$ mV at 300 K and $-14.6$ mV at 100 K. If the lattice cannot follow the passing electron, the high-frequency value near 10.9 belongs in the image term, and the shifts grow to about $-21$ and $-16$ mV. Equation (5) applied to such a contact returns the lowered barrier.

**Tunnelling.** For an electron at normal energy $E=\eta U$ above the bulk band edge, the semiclassical transmission is $e^{-S}$. With barrier $U(1-x/W)^2$ and $y=1-x/W$,

$$S=\frac{2W\sqrt{2mU}}{\hbar}\int_{\sqrt\eta}^1\sqrt{y^2-\eta}\,dy.$$

The integral is half the bracket below. Inserting $W$ then gives

$$S=\frac{U}{E_{00}}\left[\sqrt{1-\eta}-\eta\ln\frac{1+\sqrt{1-\eta}}{\sqrt\eta}\right],$$

$$E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon_s}}.$$

Electrons above the barrier contribute $kTe^{-U/kT}$ to the energy integral of the flux. Adding those below it and dividing by this term multiplies emission by

$$f=1+\frac1{kT}\int_0^U e^{s/kT-S}ds,\qquad s=U-E.$$

The factor applies to both directions, so equilibrium remains at $V=0$. At the ideal $V_{oc}$ it is 1.79 at 300 K and 3.90 at 100 K. The self-consistent voltage shifts are $-15.2$ and $-12.2$ mV. These values are rough. Most of the extra emission comes from within about 25 meV of the barrier top, where the semiclassical form is unreliable, and reflection of electrons above the top is ignored. The true shift depends on how the electron waves match at the metal. With good velocity matching it is close to the semiclassical value. With poorer matching, as for a free-electron band several eV deep, it is much smaller, and it can even change sign. The shifts must not simply be added to the image-force shifts, because the image force also reshapes the tunnelling barrier.

**Transport to the interface.** Let $n_0$ be the equilibrium interface density and $n_i^*$ its value under bias. Put the emission velocity $v_R=\bar v/4$ in series with a supply velocity $v_D\simeq\mu\mathcal E$:

$$v_R(n_i^*-n_0)=v_D(n_0e^{qV/kT}-n_i^*).$$

The right side follows from drift and diffusion in a nearly constant field close to the interface. The electron flux towards the metal is $\Phi=D_nn'-\mu\mathcal En$ with $D_n=\mu kT/q$, so $n=Be^{q\mathcal Ex/kT}-\Phi/(\mu\mathcal E)$. Matching the growing term to the bulk population gives $B=n_0e^{qV/kT}$, and setting $x=0$ gives $\Phi=\mu\mathcal E(n_0e^{qV/kT}-n_i^*)$. Eliminating $n_i^*$ divides the ideal current by $1+v_R/v_D$. With a low-field mobility of 6000 cm$^2$ V$^{-1}$ s$^{-1}$, the ratio is 0.054 at 300 K. The resulting rise, $(kT/q)\ln1.054$, is about 1.4 mV; allowing for the fall of the field with depth raises the ratio to about 0.06 and the rise to 1.5 mV. Here $\mu\mathcal E$ exceeds the thermal speed, so it is a coefficient in the balance of drift and diffusion, not an actual electron speed. The electron mean free path, roughly 0.1 µm, is also much longer than the 8 nm over which the barrier changes by $kT$. Drift and diffusion are then outside their range of validity, and the 1.4 mV should not be read as a prediction for a real contact.

**Other dark currents.** For mid-gap traps with equal lifetimes, the depletion recombination rate is largest where electron and hole densities are equal. Assigning that rate to all of $W$ gives, for forward bias of several $kT/q$,

$$J_{rec}\simeq\frac{qn_iW}{2\tau}e^{qV/2kT},$$

where $n_i$ is the intrinsic density. With $\tau=1$ ns this is 0.14% of $J_{ph}$ at 300 K and the highest flux, an overestimate because the rate peaks in only part of $W$. Recombination falls more slowly than $J_{ph}$ as the light weakens. At the lowest fluxes at 300 K it becomes comparable with emission and lowers the voltage below the ideal value. Hole injection into the bulk is smaller still, about $10^{-8}$ of $J_{ph}$.

A shunt of resistance-area product $r$ adds $V/r$ to the dark current. It would carry half the photocurrent at the ideal voltage if $r=2V_{oc}/J_{ph}$, or 60 ohm cm$^2$ at 300 K. At 100 K and the highest flux the value is 109 ohm cm$^2$. At $10^8$ photons cm$^{-2}$ s$^{-1}$ it rises to about $8\times10^{10}$ ohm cm$^2$, because the current is about $10^9$ times smaller. The ideal low-flux voltage at 100 K is thus extremely sensitive to leakage.

## Relation to a real GaAs contact

The barrier, mass, doping and absorption are rough typical values for a gold contact on moderately doped n-GaAs; the 1 ns lifetime and 1 µm diffusion length describe rather short-lived material. The entering irradiance is 31.4 mW/cm$^2$, so reflection and absorption in the metal require a larger incident value. Real barriers depend on surface preparation and can vary across the contact, whereas the model uses one uniform barrier. In strong light at fixed $J_{ph}$, a uniform barrier change $\Delta\phi_B$ moves $V_{oc}$ by $\Delta\phi_B/q$. Cooling also changes the barrier. The gap estimate used here grows by 79 meV from 300 K to 100 K; if the barrier followed all of it, the 100 K voltage would rise by about 79 mV, more than the image-force, tunnelling or transport correction evaluated above.

The doping assumptions matter less. An isolated-donor estimate with a 6 meV donor depth gives 74% ionization in the neutral bulk at 100 K, which lowers $V_{bi}$ by about $8.617|\ln0.739|=2.6$ mV. This is only an order of magnitude: with a donor radius near 10 nm, $N^{1/3}a_B\approx0.22$ lies close to the Mott value of about 0.25, where donors no longer act as isolated levels. Fermi statistics shift the bulk Fermi level by less than 0.4 meV. The neutral-bulk excess hole density is bounded by $\alpha F_\gamma\tau=4\times10^{12}$ cm$^{-3}$, well below the doping, which supports the low-injection step. The remaining values are in the numerical output.

## Table of computed values

```
Rough n-GaAs contact parameters
barrier 0.90 eV; mass 0.067 m_e
relative permittivity 12.9
doping 1.0e+16 1/cm3; absorption 4.0e+04 1/cm
hole diffusion length 1.0 um
hole lifetime 1.0 ns; hole mass 0.50 m_e
electron mobility 6000 cm2/V/s
donor depth 6.0 meV
A* 8.052 A/cm2/K2
wavelength 633 nm; flux 1.0e+17 1/cm2/s
irradiance entering semiconductor 31.38 mW/cm2
Quantity: 300 K | 100 K
kT/q (mV): 25.852 | 8.617
J0 (A/cm2): 5.505e-10 | 3.531e-41
J0/q (1/cm2/s): 3.436e+09 | 2.204e-22
Nc (1/cm3): 4.352e+17 | 8.375e+16
built-in voltage (V): 0.8025 | 0.8817
depletion width at Voc (nm): 226.7 | 128.5
collected fraction at V=0: 0.9483 | 0.9516
collected fraction at Voc: 0.9192 | 0.8804
J_ph at Voc (mA/cm2): 14.728 | 14.105
J_ph/J0: 2.675e+07 | 3.995e+38
Voc (V): 0.4421 | 0.7659
Vbi-Voc (V): 0.3603 | 0.1157
apparent barrier (eV): 0.4579 | 0.1341
log slope (mV/decade): 59.53 | 19.84
flat-band J_R (A/cm2): 1.665e+04 | 9.613e+03
T=0 tangent intercept (V): 0.9517 | 0.9172
factor-2 A* error (meV): 17.92 | 5.97
image lowering at Voc (meV): 18.84 | 14.18
image shift of Voc (mV): -19.03 | -14.57
tunnelling factor at Voc: 1.787 | 3.896
tunnelling shift of Voc (mV): -15.20 | -12.24
depletion recomb./J_ph: 1.41e-03 | 8.17e-15
minority injection/J_ph: 1.43e-08 | 1.43e-30
field at Voc (kV/cm): 31.79 | 18.02
emission/drift velocity: 0.054 | 0.055
half-current shunt (ohm cm2): 60.0 | 108.6
degeneracy shift (meV): -0.210 | -0.363
ionized donor fraction: 0.948 | 0.739
tunnelling energy E00 1.997 meV
gap increase on cooling 78.7 meV
excess-hole bound in neutral bulk 4.00e+12 1/cm3
Flux (1/cm2/s): Voc at 300 K | 100 K (V)
1e+08: 0.00070 | 0.58766
1e+10: 0.03421 | 0.62729
1e+13: 0.20454 | 0.68673
1e+15: 0.32336 | 0.72634
1e+17: 0.44212 | 0.76594
```
